# How Interface Exchange Averages Out over Antiferromagnetic Domains

**Question.** A ferromagnetic film lies on an antiferromagnet. At each atomic site of their interface the exchange energy corresponds to 10 mJ/m², but atomic roughness makes its sign random. The sites are 0.4 nm apart and the antiferromagnet is divided into domains 40 nm across. How much coupling is left per domain, how does it scale, and how much of it appears as a shift of the hysteresis loop?

**Answer.**

## The energy of one domain

Let the ferromagnet be uniformly magnetized along the axis of the antiferromagnet, in the direction $m=\pm1$. A square domain of side $L$ has $N=(L/a)^2$ interface sites, where $a$ is the site spacing. Its interface energy is

$$E=-j\,m\sum_{i=1}^{N}s_i=-j\,m\,S,\qquad j=\sigma_{\rm loc}a^2,\qquad s_i=\pm1 .$$

Here $\sigma_{\rm loc}$ is the local exchange energy per area. The formulas hold in atomic units, with the energy of a moment in a flux density written as $-\mathbf M\cdot\mathbf B$ per volume, and they keep the same form in SI units.

The sign $s_i$ varies because neighbouring planes of the antiferromagnet can end in opposite sublattices. An atomic step brings the other sublattice into contact and reverses $s_i$. Malozemoff's random-interface picture treats these signs as random. I take them to be independent from site to site, with equal probabilities. Both assumptions are relaxed below.

The coupling per area is $\sigma=jS/(Na^2)=\sigma_{\rm loc}S/N$. With this convention the energies for $m=+1$ and $m=-1$ are $-\sigma$ and $+\sigma$, so reversing the ferromagnet costs $2\sigma$ per area.

The mean of $S$ is zero. Its mean square is

$$\langle S^2\rangle=\sum_i\langle s_i^2\rangle+\sum_{i\ne k}\langle s_i\rangle\langle s_k\rangle=N+0 ,$$

because $s_i^2=1$ and independent signs have vanishing cross terms. Therefore

$$\sigma_{\rm rms}=\sigma_{\rm loc}\frac{\sqrt N}{N}=\frac{\sigma_{\rm loc}}{\sqrt N}=\sigma_{\rm loc}\frac aL .$$

For the numbers given, $N=(40/0.4)^2=10^4$ and

$$\sigma_{\rm rms}=\frac{10\ \text{mJ/m}^2}{100}=0.1\ \text{mJ/m}^2=0.62\ \text{meV/nm}^2 .$$

The energy of the whole domain grows even though its energy per area falls. One site contributes $j=0.010$ eV, while the domain has a typical net energy $j\sqrt N=1.0$ eV.

## From a random coupling to a bias

An rms value has no direction. If the signs of $S$ stay random, a device of side $W$ simply averages over $(W/a)^2$ sites, and its coupling has rms value $\sigma_{\rm loc}a/W$. For $W=200$ nm this is 0.02 mJ/m², with either sign, and it vanishes for a large film.

Field cooling can prevent this cancellation. Each domain has two Néel states, related by reversing all its spins, which changes $S$ into $-S$. If the ferromagnet is held at $m=+1$ while the antiferromagnet orders, and each domain can choose independently, the state with positive $S$ has the lower energy. The coupling is then proportional to $|S|$.

To find its mean, take $N$ even and let $k$ be the number of positive signs, so that $S=2k-N$. By symmetry,

$$\langle|S|\rangle=\frac{2}{2^N}\sum_{k=N/2+1}^{N}(2k-N)\binom Nk .$$

Write $2k-N=k-(N-k)$ and use $k\binom Nk=N\binom{N-1}{k-1}$ and $(N-k)\binom Nk=N\binom{N-1}{k}$. Each term becomes $N\left[\binom{N-1}{k-1}-\binom{N-1}{k}\right]$, and the sum telescopes to $N\binom{N-1}{N/2}=\tfrac N2\binom{N}{N/2}$. Thus

$$\langle|S|\rangle=\frac{N}{2^N}\binom{N}{N/2}\simeq\sqrt{\frac{2N}{\pi}},$$

where the last form uses Stirling's approximation for large $N$. The selected mean coupling is

$$\sigma_{\rm sel}=\sqrt{\frac2\pi}\;\sigma_{\rm loc}\frac aL=0.798\times0.1=0.080\ \text{mJ/m}^2=0.50\ \text{meV/nm}^2 .$$

So 0.1 mJ/m² is the rms coupling of one domain, and 0.08 mJ/m² is the mean that can act as a bias.

Thermal motion spoils the choice slightly. In equilibrium at temperature $T$, the Boltzmann weights $e^{\pm jS/k_BT}$ replace $|S|$ by $S\tanh(jS/k_BT)$. Put $x=|S|/\sqrt N$, which has a Gaussian distribution, and $b=j\sqrt N/k_BT$. For $b\gg1$ the loss comes from small $x$, where the Gaussian factor is nearly one. Since $\int_0^\infty xe^{-x^2/2}dx=1$, the relative loss is

$$\int_0^\infty x(1-\tanh bx)\,dx=\int_0^\infty\frac{2x\,dx}{e^{2bx}+1}=\frac{1}{2b^2}\,\frac{\pi^2}{12}=\frac{\pi^2}{24b^2}.$$

At 500 K, $k_BT=0.043$ eV and the loss is below 0.1 %. This uses the full coupling strength. Near the ordering temperature $j$ is smaller, and the loss grows, as $1/j^2$ while $b\gg1$. A tenfold weaker coupling, with $b\approx2.3$, would raise it to several percent.

## The loop shift

Let $\varphi$ be the angle of the ferromagnet from its cooling direction, $M$ its magnetization and $t$ its thickness. The energy per area is

$$e(\varphi)=-\sigma\cos\varphi-MtB\cos\varphi+g(\varphi),\qquad g(\pi-\varphi)=g(\varphi),$$

where $g$ collects all terms that are unchanged when the magnetization reverses. The first two terms combine into $-Mt\,(B+\sigma/Mt)\cos\varphi$. As a function of $B'=B+\sigma/Mt$, the energy is unchanged under $B'\to-B'$, $\varphi\to\pi-\varphi$, so the two branches of the loop are mirror images about $B'=0$. The centre lies at

$$B_{\rm c}=-\frac{\sigma}{Mt}.$$

For 3 nm of ferromagnet with 1.5 MA/m, $Mt=4.5$ mA and the shift has magnitude $0.0798/4.5=0.0177$ T, or 18 mT, if the antiferromagnet does not respond to the turning ferromagnet. It is inversely proportional to the ferromagnet's thickness when $\sigma$ and $M$ are held fixed.

## Scaling with domain and device size

At fixed $\sigma_{\rm loc}$ and $a$, the coupling scales as $1/L$. Grains of 10 nm give 0.32 mJ/m², four times the 40 nm value.

The bias also varies between devices. Since $\langle S^2\rangle=N$, the variance of $|S|$ is $N(1-2/\pi)$. Averaging over $(W/L)^2$ independent domains divides the standard deviation by $W/L$:

$$\delta\sigma=\sigma_{\rm rms}\sqrt{1-\frac2\pi}\;\frac LW,\qquad \frac{\delta\sigma}{\sigma_{\rm sel}}=\sqrt{\frac\pi2-1}\;\frac LW .$$

A 200 nm device holds 25 domains of 40 nm, and its spread is 0.012 mJ/m², or 15 % of the mean. With 10 nm grains in the same device the relative spread would be four times smaller. Small grains therefore favour both a large and a uniform bias in this model, as long as they remain thermally stable.

## When the antiferromagnet stays frozen

The antiferromagnet must keep its Néel state when the ferromagnet turns. Let its axis direction rotate by $\alpha$, with anisotropy $K$ and thickness $t_{\rm AF}$:

$$e=-\sigma\cos(\varphi-\alpha)+Kt_{\rm AF}\sin^2\alpha .$$

Setting $\partial e/\partial\alpha=0$ gives, with $\beta=\varphi-\alpha$ and $R=Kt_{\rm AF}/\sigma$,

$$\sin\beta=R\sin2\alpha .$$

If $R>1$, $\beta$ can pass through 90° while $\alpha$ stays below 45°. On this branch

$$\frac{d\varphi}{d\beta}=1+\frac{\cos\beta}{2\sqrt{R^2-\sin^2\beta}}>\frac12,$$

because $R^2-\sin^2\beta>\cos^2\beta$. The curvature $\partial^2e/\partial\alpha^2=\sigma\left(\cos\beta+2\sqrt{R^2-\sin^2\beta}\right)$ is positive for the same reason. The branch is therefore stable and leads back to $\alpha=0$ at $\varphi=\pi$. If $R<1$, $\sin\beta$ cannot reach one, and the antiferromagnet is dragged over. Numerically following the minimum gives a return to $\alpha=0$ for $R=1.1$ and a final angle $\alpha=\pi$ for $R=0.9$. This criterion leaves out the canting of individual spins, treated below. With the canting energy found there for the 40 nm domain, the threshold rises to roughly $R=5$.

With $K=0.2$ MJ/m³ and $t_{\rm AF}=8$ nm, $Kt_{\rm AF}=1.6$ mJ/m², twenty times $\sigma_{\rm sel}$. Thermal reversal remains possible. With the ferromagnet at $\varphi=\pi$ and $c=\cos\alpha$, the energy is $\sigma c+Kt_{\rm AF}(1-c^2)$. Its maximum lies at $c=\sigma/2Kt_{\rm AF}$ and has the value $Kt_{\rm AF}+\sigma^2/4Kt_{\rm AF}$. Subtracting the starting value $\sigma$ gives the barrier for coherent rotation:

$$\Delta E=L^2Kt_{\rm AF}\left(1-\frac{\sigma}{2Kt_{\rm AF}}\right)^2 .$$

For the 40 nm domain this is 15 eV, nearly 600 $k_BT$ at 300 K. For a 10 nm grain with the same thickness and anisotropy it is 0.81 eV, or 31 $k_BT$. These values assume that all spins of the antiferromagnet turn rigidly together. The canting energy $C=0.33$ mJ/m² derived below favours the perpendicular state and replaces $Kt_{\rm AF}$ by $Kt_{\rm AF}-C$ in the barrier. That leaves about 12 eV for the 40 nm domain, but only 0.6 eV, or 23 $k_BT$, for the small grain. If the attempt rate is taken as $10^9$ per second, the rigid barrier of the small grain would give a lifetime of half a day, and the lowered one gives only some ten seconds. With the assumed $K$ and $t_{\rm AF}$, the small grain has the stronger bias but would soon lose it under a sustained reversed state. The lifetime depends exponentially on $Kt_{\rm AF}L^2$, so a moderately larger anisotropy, thickness or grain size changes it by orders of magnitude.

## Two corrections to the statistics

**Terraces.** Suppose that the signs are equal over square terraces of side $\xi$. A domain then has $(L/\xi)^2$ independent terraces, each contributing $\pm(\xi/a)^2$ to $S$. Hence

$$S_{\rm rms}=\frac L\xi\left(\frac\xi a\right)^2=\frac{L\xi}{a^2},\qquad \sigma_{\rm rms}=\sigma_{\rm loc}\frac{\xi}{L}.$$

The terrace size replaces the site spacing. With $\xi=1.6$ nm the selected mean rises from 0.080 to 0.32 mJ/m². The estimate is therefore as uncertain as the lateral scale of the roughness. This larger coupling is not automatically a larger loop shift. Terraces also raise the canting energy treated below, to about 1.5 mJ/m² in this example, which nearly cancels $Kt_{\rm AF}=1.6$ mJ/m². The antiferromagnet then no longer keeps its Néel state when the ferromagnet turns, and a lasting bias would need a considerably larger $Kt_{\rm AF}$.

**Unequal signs.** Let a fraction $(1+\mu)/2$ of the sites be positive. Then $X=S/N$ is nearly Gaussian with mean $\mu$ and width $w=\sqrt{(1-\mu^2)/N}$. At fixed $w$, shifting the mean changes $\langle|X|\rangle$ at the rate

$$\frac{d\langle|X|\rangle}{d\mu}=P(X>0)-P(X<0)=\operatorname{erf}\frac{\mu}{w\sqrt2}.$$

Integrating from $\mu=0$, where $\langle|X|\rangle=w\sqrt{2/\pi}$, gives

$$\langle|X|\rangle=w\sqrt{\frac2\pi}\,e^{-\mu^2/2w^2}+\mu\operatorname{erf}\frac{\mu}{w\sqrt2}.$$

A ratio of 51:49 means $\mu=0.02$, twice the random width $1/\sqrt N=0.01$. The selected coupling becomes 0.20 mJ/m². For $|\mu|\gg w$ it tends to $\sigma_{\rm loc}|\mu|$ and no longer falls with $L$. The $1/L$ law needs $|\mu|\ll a/L$, an interface compensated to better than about one percent here.

## Canting: a larger energy that has no preferred sign

The random forces also tilt individual antiferromagnetic spins. Let $\theta_i$ be the tilt of spin $i$ from its Néel direction. For small tilts an interface site contributes

$$-js_i\cos(\varphi-\theta_i)\simeq-js_i\cos\varphi-js_i\theta_i\sin\varphi .$$

The omitted term, $\tfrac12js_i\theta_i^2\cos\varphi$, is of third order in $j$, since the tilt itself is proportional to $j$.

With an exchange stiffness energy density $A|\nabla\theta|^2$, each bond of a simple cubic lattice costs $Aa(\theta_i-\theta_k)^2$, and anisotropy costs $Ka^3\theta_i^2$ per site. Together they form $Aa\,\theta^{T}\mathcal M\theta$, where $\mathcal M$ is the lattice difference matrix plus $Ka^2/A$ on the diagonal. Let the vector $s$ hold the interface signs and be zero in deeper layers. Minimizing

$$Aa\,\theta^T\mathcal M\theta-j\sin\varphi\;s^T\theta$$

gives

$$\theta=\frac{j\sin\varphi}{2Aa}\mathcal M^{-1}s,\qquad E_{\rm cant}=-\frac{j^2\sin^2\varphi}{4Aa}\,s^T\mathcal M^{-1}s .$$

For independent signs, $\langle s_is_k\rangle=\delta_{ik}$ at the interface, so the average of $s^T\mathcal M^{-1}s$ is $NG$, where $G$ is the diagonal element of $\mathcal M^{-1}$ at a surface site. Division by the area $Na^2$ yields

$$e_{\rm cant}=-C\sin^2\varphi,\qquad C=\frac{j^2G}{4Aa^3}=\frac{\sigma_{\rm loc}}4\,\frac{j}{Aa}\,G .$$

For $A=10$ pJ/m, $j/Aa=0.4$. Inverting $\mathcal M$ for a film of 20 layers with periodic sides gives $G=0.33$, so

$$C=\frac{10}{4}\times0.4\times0.33=0.33\ \text{mJ/m}^2 .$$

The lattice energy with the full sines in the interface and anisotropy terms, and the same quadratic exchange, was also minimized for three random interfaces of $20\times20$ sites on 20 layers, at $\varphi=90^\circ$. It agreed with the quadratic formula, evaluated for the same signs, within 6 %. Averaged over sign patterns, the predicted rms tilt over the 40 nm interface is 7.5°; a single pattern can differ by about a degree.

This energy is about four times the bias energy. Without other anisotropy, the zero-field minimum of $-\sigma\cos\varphi-C\sin^2\varphi$ satisfies $\cos\varphi=\sigma/2C=0.12$: the ferromagnet prefers to stand about 83° from the antiferromagnet's axis. If the Néel axis is held fixed, the loop along it is then sheared, with

$$\cos\varphi=\frac{\sigma+MtB}{2C},$$

and saturates $2C/Mt=147$ mT to either side of its centre. Because $\sin^2\varphi$ belongs to $g(\varphi)$, the centre stays where it was. Loops followed numerically in steps of 0.5 mT, with the axis fixed, have centres at −17.7 mT with this term and −17.8 mT with an easy-axis term instead.

The axis does tilt a little, and the canting energy follows it as $-C\sin^2(\varphi-\alpha)$. Minimizing over a small $\alpha$ then produces a cross term $(C/Kt_{\rm AF})\,\sigma\sin^2\varphi\cos\varphi$, which changes sign with the magnetization and opposes the bias near $\varphi=90^\circ$. With $Kt_{\rm AF}=1.6$ mJ/m², minimizing the energy over $\alpha$ moves the zero crossing of the loop from −17.7 to −14.7 mT, and saturation occurs at about +158 and −215 mT. This estimate gives the whole antiferromagnet one common tilt $\alpha$. If every spin may tilt separately in the random interface field, the zero crossing lies near −14 mT and the saturation fields move outward by roughly a tenth, to about +170 and −240 mT, with differences of some 10 mT between sign patterns. The canting energy alone gives no shift, but it modifies the shift caused by $\sigma$.

The canting does matter for preparation. At these full-strength parameters, a positive cooling field must exceed the upper saturation field, about 170 mT, to keep the ferromagnet aligned, unless its own anisotropy does so. The calculation holds the ferromagnet uniform; the energy gained by its own site-scale canting is not included.

## Can 40 nm domains form by themselves?

A wall between opposite Néel states has the energy per wall area

$$\int\left(A\theta'^2+K\sin^2\theta\right)dx=\int\left(\sqrt A\,\theta'-\sqrt K\sin\theta\right)^2dx+2\sqrt{AK}\int_0^\pi\sin\theta\,d\theta .$$

The square vanishes for the best profile, leaving $4\sqrt{AK}=5.7$ mJ/m². The slope at the centre is $\sqrt{K/A}$, which defines a wall width $\pi\sqrt{A/K}=22$ nm.

In a square pattern each domain accounts for two edges, and for random Néel states half of the edges are walls. The wall length per interface area is therefore $1/L$, and the cost is

$$\frac{4\sqrt{AK}\,t_{\rm AF}}{L}=\frac{5.66\times8}{40}=1.1\ \text{mJ/m}^2 .$$

This is 14 times the selected coupling. Both scale as $1/L$, so changing the size of such square domains does not alter the balance as long as they are wider than a wall. With these parameters the 40 nm pattern is not explained by interface energy alone. It needs walls pinned during growth or cooling, or grains whose mutual exchange is weak. If the antiferromagnet instead settles into one Néel state throughout a 200 nm device, the coupling is the 0.02 mJ/m² rms found above.

The wall energy also limits the stability estimate. A wall crossing the 40 nm domain has area $40\times8$ nm² and energy of about 11 eV, less than the 15 eV of rigid coherent rotation. Canting lowers both energies, so coherent rotation need not be the lowest path, though either is far above $k_BT$.

## Comparison with a real pinned layer

The example lies in the regime of an IrMn/CoFe pinned layer. The ferromagnet's magnetization and both thicknesses are rough typical values. The anisotropy and stiffness of IrMn are less certain, and the values here are assumed round numbers. Sputtered IrMn often has grains nearer 10 nm than 40 nm, and its bias energy is roughly a few tenths of a mJ/m². The model gives 0.32 mJ/m² for 10 nm grains, but this closeness is weak evidence, since terraces of 1.6 nm would make the coupling nearly four times larger, and with the assumed $K$ and $t_{\rm AF}$ the antiferromagnet would then be dragged along instead of staying frozen. Working pinned layers with grains of about this size keep their bias, whereas the model's 10 nm grain loses it within seconds. The short lifetime is therefore a result of the assumed parameters, not a property of IrMn. Real grains also have differently oriented axes. For isotropic axes, the selected coupling is multiplied by the mean of $|\cos|$ over a sphere, $\int_0^1c\,dc=\tfrac12$, which halves the estimates to 0.04 mJ/m² at 40 nm and 0.16 mJ/m² at 10 nm. The spin structure of IrMn is also not collinear, as assumed here, and the effect of that on the coupling has not been estimated. The numerical output below gives most of the values used in this answer; its barriers are those of rigid rotation, and its loops have a fixed Néel axis.

## Table of computed values

```
Local exchange energy: 10 mJ/m2
Site spacing: 0.4 nm
Block side: 40 nm
Sites per block: 10000
Square root of site number: 100
Energy per site j: 0.009986 eV
Block energy j*sqrt(N): 0.9986 eV
Rms block coupling: 0.1 mJ/m2
Rms block coupling, converted: 0.6242 meV/nm2
Selected mean coupling: 0.07979 mJ/m2
Selected mean, converted: 0.498 meV/nm2
Selected mean from binomial sum: 0.07979 mJ/m2
Ferromagnet magnetization: 1.5 MA/m
Ferromagnet thickness: 3 nm
Loop shift, magnitude: 17.73 mT
Followed loop centre, hard even term: -17.7 mT
Followed loop centre, easy even term: -17.8 mT
Device side: 200 nm
Blocks per device: 25
Unselected device rms: 0.02 mJ/m2
Selected device spread: 0.0121 mJ/m2
Relative device spread: 15.1 %
Selection temperature: 500 K
Thermal energy at selection: 0.0431 eV
Thermal selection loss, formula: 0.077 %
Thermal selection loss, sum: 0.073 %
Terrace side: 1.6 nm
Selected mean with terraces: 0.319 mJ/m2
Fraction of positive sites: 0.51
Selected mean with imbalance: 0.202 mJ/m2
Antiferromagnet thickness: 8 nm
Antiferromagnet anisotropy K: 0.2 MJ/m3
Antiferromagnet stiffness A: 10 pJ/m
Ratio j/(A*a): 0.4
Mean surface response G: 0.331
Canting energy C: 0.331 mJ/m2
Ratio C/selected mean: 4.15
Rms canting angle at 90 degrees: 7.52 degrees
Field 2C/(M*t) of even term: 147 mT
Wall width: 22.2 nm
Wall energy per wall area: 5.66 mJ/m2
Wall cost per interface area: 1.13 mJ/m2
Ratio wall cost/selected mean: 14.2
Anisotropy per area K*t_AF: 1.6 mJ/m2
Ratio K*t_AF/selected mean: 20.1
Temperature of use: 300 K
Thermal energy in use: 0.0259 eV
Reversal barrier of block: 15.2 eV
Block barrier/kT: 588
Small grain side: 10 nm
Selected mean of small grain: 0.319 mJ/m2
Barrier of small grain: 0.809 eV
Small grain barrier/kT: 31.3
```
